# A Peak in G/ω Does Not by Itself Prove Traps

A MOS capacitor has been swept in frequency, and its conductance divided by angular frequency, $G/\omega$, shows a clean peak of 1727 pF at 92 kHz. The next line of the calculation would turn this height into a density of interface traps. For a gate of 0.01 cm² and a single trap level, the usual rule gives

$$D=\frac{2\,(G/\omega)_{\max}}{qA}=\frac{2\times1727\times10^{-12}\ \mathrm F}{(1.602\times10^{-19}\ \mathrm C)(0.01\ \mathrm{cm^2})}\approx2.2\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}.$$

Whether that line may be written depends on what a peak in $G/\omega$ proves. The capacitor in question has no traps at all. It has an ideal 10 nm oxide and a resistance of 500 Ω in its gate lead.

## The belief and its good reason

The belief runs as follows. An ideal capacitor passes no in-phase current, so a conductance means loss. Traps that exchange carriers with the silicon lose the most energy per cycle when the signal period is comparable with their response time. A peak in $G/\omega$ is therefore the mark of traps, its position giving their response time and its height their density.

The part about traps is sound. Let the signal vary as $e^{+j\omega t}$ with an amplitude small enough for a linear response, and write the measured admittance as a parallel pair,

$$Y=G+j\omega C_m,\qquad \frac{Y}{j\omega}=C_m-j\,\frac{G}{\omega}.$$

The loss $G/\omega$ is thus minus the imaginary part of the complex capacitance $Y/(j\omega)$. A single trap level that follows the surface potential with time constant $\tau_1$ contributes the complex capacitance

$$\frac{C_{it}}{1+j\omega\tau_1}=\frac{C_{it}(1-j\omega\tau_1)}{1+\omega^2\tau_1^2},\qquad \left(\frac G\omega\right)_{\rm trap}=C_{it}\,\frac{\omega\tau_1}{1+\omega^2\tau_1^2}. \tag{1}$$

Traps do give a peak. The error lies in reading the implication backwards.

## The same peak from a resistor

Put a constant resistance $R$ in series with a lossless capacitance $C$ that does not depend on frequency. The impedances add, $Z=R+1/(j\omega C)=(1+j\omega RC)/(j\omega C)$. Invert this and multiply above and below by $1-j\omega RC$:

$$Y=\frac{j\omega C}{1+j\omega RC}=\frac{j\omega C\,(1-j\omega RC)}{1+\omega^2R^2C^2}=\frac{\omega^2RC^2+j\omega C}{1+\omega^2R^2C^2}.$$

With $x=\omega RC$, the real and imaginary parts give

$$\frac G\omega=C\,\frac{x}{1+x^2},\qquad C_m=\frac{C}{1+x^2}. \tag{2}$$

The loss is equation (1) with $C_{it}$ replaced by $C$ and $\tau_1$ by $RC$. To find the maximum, write $x/(1+x^2)=1/(x+1/x)$. Since $x+1/x-2=(\sqrt x-1/\sqrt x)^2\ge0$, the denominator is at least 2 and equals 2 only at $x=1$. Hence

$$\left(\frac G\omega\right)_{\max}=\frac C2\quad\text{at}\quad\omega=\frac1{RC}.$$

The energy balance shows what has been measured. For a voltage amplitude $V$ the mean power is $\tfrac12GV^2$, and over one period $2\pi/\omega$ the heat is $\pi V^2\,G/\omega$. All of it appears in the resistor. At low frequency the capacitor limits the current, and little heat is made per cycle. At high frequency the resistor limits the current to $V/R$, and each cycle is too short to make much heat. The peak lies between. It proves a loss with a time constant, and $RC$ is a time constant.

For the device above, a relative permittivity of 3.9 gives $C_{ox}=3453$ pF. The lead has 20 squares of 25 Ω each, so $R=500$ Ω and $RC_{ox}=1.727$ µs. In accumulation the silicon is treated for now as a perfect conductor, so $C=C_{ox}$. The peak lies at $1/(2\pi\times1.727\ \text{µs})=92.2$ kHz, with height $3453/2\approx1727$ pF.

The resistance sets where the peak lies but not how high it is. The false density is therefore $2(C/2)/(qA)=C/(qA)$, here the oxide capacitance per area divided by $q$. It measures the oxide thickness.

## Removing the oxide does not remove the error

A careful reader may object that the conductance method is used in depletion, after the oxide capacitance has been taken out. With the oxide in series, what remains is

$$Y_p=\frac1{1/Y-1/(j\omega C_{ox})}=\frac{j\omega C_{ox}\,(G+j\omega C_m)}{-G+j\omega(C_{ox}-C_m)}.$$

Multiply above and below by the conjugate of the denominator, $-G-j\omega(C_{ox}-C_m)$. The real part of the numerator becomes $\omega^2C_{ox}G(C_{ox}-C_m)+\omega^2C_{ox}C_mG=\omega^2C_{ox}^2G$, so

$$\frac{G_p}{\omega}=\frac{\omega C_{ox}^2\,G}{G^2+\omega^2(C_{ox}-C_m)^2}. \tag{3}$$

Apply this to a trap-free device with $R$, $C_{ox}$ and a depletion capacitance $C_s$ in series. Removing $C_{ox}$ leaves $R$ in series with $C_s$, which is the circuit of equation (2) again. The false peak survives with height $C_s/2$ at $\omega=1/(RC_s)$. In ideal accumulation, with the silicon a perfect conductor, the resistor alone is left, and $G_p/\omega=1/(\omega R)$ has no peak. A real hole layer has a large but finite capacitance, which brings a false peak back at a much lower frequency.

Take p-type silicon with $N=10^{16}$ cm⁻³ acceptors and a surface potential $\psi=0.20$ V. If the holes are fully removed to a depth $w$, the uniform charge density $-qN$ gives a potential drop $\psi=qNw^2/(2\varepsilon_s)$, so $w=\sqrt{2\varepsilon_s\psi/(qN)}=161$ nm for a relative permittivity of 11.7. Then $C_s=\varepsilon_sA/w=644$ pF, and in series with the oxide the total is 543 pF.

The raw peak now lies at 586 kHz with height 271 pF. After equation (3) it is at 494 kHz with height 322 pF. The single-level rule turns this into $4.0\times10^{11}$ cm⁻² eV⁻¹, a density that a poorly annealed interface could really have.

## What one frequency sweep can decide

The loss curve alone cannot separate (1) from (2), but the capacitance measured with it may. For the bare $R$–$C$ circuit, $C_m$ falls towards zero. In accumulation at ten times the peak frequency it is $3453/101\approx34$ pF. A device with single-level traps and no series resistance has $C_{ox}$ in series with $X=C_s+C_{it}/(1+j\omega\tau_1)$. At high frequency the traps cannot follow, $X\to C_s$, and $C_m$ keeps a floor $C_\infty=C_{ox}C_s/(C_{ox}+C_s)$.

The real part of the impedance is a second witness. For $R$–$C$ it equals $R$ at every frequency. For the trap device the oxide adds nothing to it, and with $y=\omega\tau_1$

$$\mathrm{Re}\,Z=\mathrm{Re}\,\frac1{j\omega X}=\frac1\omega\,\mathrm{Im}\,\frac{1+jy}{(C_s+C_{it})+jyC_s}=\frac{\tau_1C_{it}}{(C_s+C_{it})^2+\omega^2\tau_1^2C_s^2}.$$

The last step multiplies by the conjugate of the denominator, which gives the imaginary numerator $y(C_s+C_{it})-yC_s=yC_{it}$. This expression is also flat at low frequency. It must therefore be followed far above the loss peak, until the trap contribution has become small beside any series resistance, which remains.

These signs have a limit. The terminal capacitance of the trap device is

$$\frac{C_{ox}X}{C_{ox}+X}=\frac{C_{ox}\,[(C_s+C_{it})+jyC_s]}{(C_{ox}+C_s+C_{it})+jy(C_{ox}+C_s)}.$$

Divide above and below by $C_{ox}+C_s+C_{it}$ and define

$$C_0=\frac{C_{ox}(C_s+C_{it})}{C_{ox}+C_s+C_{it}},\qquad \tau'=\tau_1\,\frac{C_{ox}+C_s}{C_{ox}+C_s+C_{it}}.$$

The fraction becomes

$$\frac{C_0+j\omega\tau'C_\infty}{1+j\omega\tau'}=C_\infty+\frac{C_0-C_\infty}{1+j\omega\tau'}. \tag{4}$$

This is also the response of a plain capacitor $C_\infty$ in parallel with a resistor–capacitor branch whose capacitance is $C_0-C_\infty$ and whose time constant is $\tau'$. For $C_{it}=80.1$ pF and $\tau_1=229$ µs, the trap-free twin is 543 pF in parallel with a branch of 55.8 pF and 4.025 MΩ. The two circuits agree at all frequencies, so a sweep at one bias cannot tell them apart. Whether a 4 MΩ branch is plausible has to be judged from the structure.

## Changing the circuit

Further evidence comes from changing something whose effect on $RC$ is known. In accumulation, with the capacitance held fixed, a second 500 Ω in series moves the false peak from 92.2 to 46.1 kHz and leaves its height at 1727 pF.

Halving the gate area at fixed $R$ moves it to 184 kHz. Without series resistance, a single-level trap peak stays where it is, because $\tau'$ contains only ratios of capacitances that all scale with area. With the 500 Ω present, the trap peak of the example above shifts by only about 1 %. The area test fails if $R$ is inversely proportional to area, as for current flowing straight through a uniform layer. Then $RC$ is unchanged, and the false peak stays at 92.2 kHz too.

Movement with bias is not decisive in itself, since the trap response time also depends on the surface potential. The law of the movement is more telling. For constant $R$, the raw false peak keeps the product of frequency and capacitance fixed: $92.18\times3453$ and $586.3\times542.9$ both give $3.183\times10^5$ kHz pF.

## A device with both

Now let the same device have real traps, $D=5\times10^{10}$ cm⁻² eV⁻¹, spread uniformly in energy. Let $f$ be the hole occupancy of one level, $p$ the surface hole density and $c$ the capture coefficient. Then $\dot f=cp(1-f)-ef$, and balance at rest requires $e=cp(1-f)/f$, so that $cp+e=cp/f$. For a small change $\delta p$,

$$\left(j\omega+\frac{cp}{f}\right)\delta f=c(1-f)\,\delta p\quad\Rightarrow\quad \delta f=\frac{f(1-f)}{1+j\omega\tau f}\,\frac{\delta p}{p},\qquad \tau=\frac1{cp}.$$

Since $\delta p/p=-q\,\delta\psi/(kT)$, the $N_t$ levels per area at this energy have the capacitance $(q^2N_tA/kT)\,f(1-f)/(1+j\omega\tau f)$, the form of equation (1) with $\tau_1=\tau f$. For a continuous distribution replace $N_t$ by $D\,dE$, with $dE=kT\,df/[f(1-f)]$ in magnitude. With $D$ per electronvolt, $q^2D$ becomes $qD$, and

$$C_{\rm traps}=qDA\int_0^1\frac{df}{1+j\omega\tau f}=qDA\,\frac{\ln(1+j\omega\tau)}{j\omega\tau}.$$

Because $\ln(1+jy)=\tfrac12\ln(1+y^2)+j\arctan y$, the loss is $qDA\,\ln(1+\omega^2\tau^2)/(2\omega\tau)$. Its maximum, found numerically, is $0.402\,qDA$ at $\omega\tau=1.98$.

This peak is broader than the $R$–$C$ peak. The half-height points of (2) satisfy $x/(1+x^2)=1/4$, or $x=2\pm\sqrt3$, a frequency ratio of 13.9. For the uniform distribution the ratio is 28.7. A narrow peak therefore speaks against a uniform distribution, but it does not exclude a single level.

At 300 K the surface hole density is $Ne^{-q\psi/kT}=4.37\times10^{12}$ cm⁻³. With $c=\sigma v$, a capture cross-section $\sigma=10^{-16}$ cm² and a thermal speed $v=10^7$ cm/s,

$$\tau=\frac1{10^{-16}\times10^7\times4.37\times10^{12}}\ \mathrm s=229\ \text{µs}.$$

The true peak belongs at $1.98/(2\pi\tau)=1.38$ kHz, with height $0.402\times80.1=32.2$ pF.

With the oxide removed but $R$ left in, the computed spectrum has two peaks: 34.4 pF at 1.54 kHz and 322 pF at 493 kHz. The larger one is false, and it is ten times as high as the true one. The small one is slightly displaced. For small $\omega R|X|$, where $X$ is again the silicon capacitance with its traps,

$$\frac{j\omega X}{1+j\omega RX}\approx j\omega X+\omega^2RX^2,$$

so the resistor adds roughly $\omega RC_s^2\approx2$ pF at 1.54 kHz, if the traps' smaller share of $X$ is neglected. This addition grows with frequency and so pushes the maximum upward.

The cure is to read $R=\mathrm{Re}(1/Y)$ in accumulation, subtract it from $Z$ in depletion, and then apply equation (3). One peak remains, 32.2 pF at 1.38 kHz. The method requires that $R$ be the same at both biases and that the other series elements in accumulation be lossless.

Precision matters most at high frequency. If the subtracted value is 1 % too small, 5 Ω remains, and in this circuit without inductance the false peak returns at full height, 322 pF, at 49 MHz. Its flank gives 13.4 pF at 1 MHz, where the correct value is 0.40 pF. In a real set-up the inductance of leads and cables changes the peak itself, since 10 nH in series already raises it to about 560 pF, but it hardly affects the value at 1 MHz. A rise towards the end of a corrected sweep may therefore be leftover resistance.

## How far the model is from a device

The parameters are rough values for a thermal oxide on silicon. The 500 Ω is high and belongs to a long, narrow polysilicon lead; a short metal lead would move the false peak far upward. The trap density is that of an ordinary annealed interface, and good ones are several times lower.

In accumulation, with 1 V across the oxide, the field is 1 MV/cm, about a tenth of a rough breakdown field. The finite thickness of the hole layer lowers $C$ by about 5 %, and screening in the gate by about 1 % in a classical estimate, or about 2 % when the degeneracy of the electrons in a heavily doped gate is included. At fixed $R$ the false peak then falls in height and rises in frequency by similar fractions. The hole density reaches about half the valence-band effective density of states, so the classical statistics behind the 5 % begin to fail; quantum confinement is left out.

In depletion, a sharp depletion edge underestimates $C_s$ by 7 % of its stated value. The substrate adds up to roughly 7 Ω to $R$. The gate adds about 8 Ω if the lead meets it along a whole edge, but several times more if a narrow lead feeds it at one point. These additions lower the frequency of the false peak. The lead's own capacitance is about 0.6 pF if it is 20 µm wide and lies on 500 nm of field oxide. Direct tunnelling through 10 nm is negligible here, but leakage through oxide defects is not modelled and would add another loss.

Of the simplifications estimated here, the one that most affects the height of the true peak is a uniform surface potential. Fluctuations with a standard deviation of $2kT/q$ would lower its height from $0.402\,qDA$ to $0.237\,qDA$, about 41 % less. A density found without allowing for them would be too small by that fraction, while the false peak beside it would still be reporting a piece of wire. The numerical output lists most of the values used here.

## Computed results

```
Temperature: 300 K
Oxide thickness: 10 nm
Gate area: 0.01 cm2
Acceptor doping: 1e+16 cm^-3
Lead squares: 20 (count)
Lead sheet resistance: 25 ohm per square
Series resistance R: 500 ohm
Oxide capacitance: 3453 pF
Accumulation: RC: 1.727 us
Accumulation: peak frequency: 92.18 kHz
Accumulation: peak G/omega: 1727 pF
Accumulation: false D, single-level rule: 2.155e+12 cm^-2 eV^-1
Peak frequency with R doubled: 46.09 kHz
Peak G/omega with R doubled: 1727 pF
Peak frequency, half area, same R: 184.4 kHz
Peak frequency, half area, R doubled: 92.18 kHz
Depletion: surface potential: 0.2 V
Depletion: width: 160.8 nm
Depletion: silicon capacitance: 644.2 pF
Depletion: total capacitance: 542.9 pF
Depletion: raw peak frequency: 586.3 kHz
Depletion: raw peak G/omega: 271.4 pF
Oxide removed: false peak frequency: 494.1 kHz
Oxide removed: false peak height: 322.1 pF
Oxide removed: false D, single-level rule: 4.021e+11 cm^-2 eV^-1
Oxide removed: false D, uniform-density rule: 4.996e+11 cm^-2 eV^-1
Uniform density: omega*tau at peak: 1.98 (ratio)
Uniform density: peak over qD: 0.4024 (ratio)
Half-height frequency ratio, R-C or one level: 13.93 (ratio)
Half-height frequency ratio, uniform density: 28.66 (ratio)
Real traps: D: 5e+10 cm^-2 eV^-1
Real traps: capture cross-section: 1e-16 cm2
Real traps: thermal speed: 1e+07 cm/s
Real traps: surface hole density: 4.367e+12 cm^-3
Real traps: tau: 229 us
Real traps: capacitance qD*area: 80.11 pF
Twin circuit: parallel capacitance: 542.9 pF
Twin circuit: branch capacitance: 55.81 pF
Twin circuit: branch resistance: 4.025 Mohm
R kept: low peak 1.540 kHz, 34.38 pF
R kept: high peak 493.3 kHz, 322.2 pF
R removed: only peak 1.376 kHz, 32.23 pF
At 1 MHz, R removed exactly: 0.4048 pF
At 1 MHz, R removed 1 % too small: 13.44 pF
1 % error: false peak 49.4 MHz, 322.1 pF
Neglected: accumulation layer lowers C by: 4.892 %
Neglected: surface holes over rough Nv: 0.5177 (ratio)
Neglected: gate Debye length lowers C by: 1.344 %
Neglected: depletion formula, c_s too low by: 7.115 %
Neglected: minority over majority at surface: 5.245e-06 (ratio)
Neglected: substrate spreading resistance: 6.914 ohm
Neglected: gate sheet resistance: 8.333 ohm
Neglected: lead capacitance: 0.5525 pF
Oxide field in accumulation: 1 MV/cm
Field over rough 10 MV/cm breakdown: 0.1 (ratio)
Neglected: tunnel loss over false peak: 1.891e-39 (ratio)
Neglected: trap peak/qD, 2 kT/q fluctuation: 0.237 (ratio)
```
